# Metal-Side Electron-Phonon Resistance at an Insulating Contact

## Problem

In a resistive or phase-change memory cell, heat can flow from an insulating oxide into a transition-metal electrode. In a good metallic conductor electrons carry most of the heat deep in the metal, but phonons bring it through the contact. Near the contact the electrons and the lattice therefore have different temperatures, $T_e$ and $T_p$.

The metal fills $x>0$. A steady flux $q>0$ enters it along $+x$. The electron and lattice conductivities are $k_e$ and $k_p$, with $k=k_e+k_p$, and the electrons pass the power $G(T_e-T_p)$ per volume to the lattice. Take $G=5\times10^{17}$ W/m³K and $k_p=5$ W/mK.

1. Find the extra resistance $R$ that this nonequilibrium adds on the metal side, for a thick metal whose electrons exchange no heat with the oxide.
2. Evaluate it when electrons dominate conduction, and then for $k_e=65$ W/mK.
3. Find how it changes in a metal film of thickness $d=5$ nm with insulators on both faces.
4. Let the electrons also exchange heat with the oxide, and find the total contact resistance.
5. For $q=5$ GW/m², compare the temperature drops and judge the model's assumptions.

## Solution

### 1. The resistance of a thick metal

Assume one-dimensional Fourier conduction with constant coefficients, no heating inside the metal and no electric current through the contact. The electron flux is $-k_eT_e'$, and its divergence equals the power the electrons gain, $-G(T_e-T_p)$. The lattice gains the opposite power. Hence

$$k_eT_e''=G(T_e-T_p),\qquad k_pT_p''=-G(T_e-T_p).$$

Adding the equations removes the exchange. One integration gives $k_eT_e'+k_pT_p'=-q$, since the total flux is $q$ everywhere. The weighted temperature

$$T_d=\frac{k_eT_e+k_pT_p}{k}=T_0-\frac{qx}{k}$$

is therefore a straight line. Far from the contact, where $T_e=T_p$, it is the common temperature of the metal. Its extrapolation to the contact is $T_0$, and the extra resistance is defined by

$$R=\frac{T_p(0)-T_0}{q}.$$

This leaves out the ordinary phonon boundary resistance $1/h_p$, which lies in series between the oxide and the lattice of the metal.

Now let $\theta=T_e-T_p$. Dividing the balances by $k_e$ and $k_p$ and subtracting gives

$$\theta''=G\left(\frac1{k_e}+\frac1{k_p}\right)\theta=\frac{\theta}{l^2},\qquad l=\sqrt{\frac{k_ek_p}{Gk}}.$$

The solution that stays finite in a thick metal is $\theta=\theta_0e^{-x/l}$. At the contact the electrons receive no flux, so $T_e'(0)=0$, while the lattice receives all of it, so $T_p'(0)=-q/k_p$. Thus

$$\theta'(0)=\frac q{k_p}=-\frac{\theta_0}{l}\quad\Rightarrow\quad\theta_0=-\frac{ql}{k_p}.$$

The negative sign means that the lattice is hotter than the electrons, as it must be to heat them.

From $kT_d=k_eT_e+k_pT_p$ and $T_e=T_p+\theta$ we get $T_p=T_d-(k_e/k)\theta$. At $x=0$,

$$R=-\frac{k_e}{k}\frac{\theta_0}{q}=\frac{k_el}{k\,k_p}
=\frac{k_e}{k\,k_p}\sqrt{\frac{k_ek_p}{Gk}},$$

and collecting powers gives

$$\boxed{R=\left(\frac{k_e}{k_e+k_p}\right)^{3/2}\frac1{\sqrt{Gk_p}}}$$

The heat handed to the electrons confirms the picture:

$$\int_0^\infty G(T_p-T_e)\,dx=G\,\frac{ql}{k_p}\,l=\frac{k_e}{k}\,q.$$

This is the share that the electrons carry far inside.

### 2. The electron-dominated limit and finite $k_e$

For $k_e\gg k_p$,

$$R=\frac1{\sqrt{Gk_p}}\left(1+\frac{k_p}{k_e}\right)^{-3/2}
=\frac1{\sqrt{Gk_p}}\left(1-\frac32\frac{k_p}{k_e}+\dots\right).$$

The electrons are then nearly isothermal over the distance $l$. The lattice acts like a cooling fin that loses heat to them while conducting along its own length, which is why $G$ and $k_p$ enter as a product. With the given data,

$$\sqrt{Gk_p}=\sqrt{5\times10^{17}\times5}=1.58\times10^{9}\ \text{W/m}^2\text{K},$$

$$R\to6.32\times10^{-10}\ \text{m}^2\text{K/W}=0.632\ \text{m}^2\text{K/GW}.$$

For fixed $G$ and $k_p$ this is an upper bound within the model, because the factor in $k_e$ is below one. In the opposite limit, $k_e\ll k_p$, $R$ vanishes as $(k_e/k_p)^{3/2}/\sqrt{Gk_p}$: hardly any heat then has to pass to the electrons.

For $k_e=65$ W/mK the factor is $(65/70)^{3/2}=0.895$, so

$$R=0.895\times0.632=0.566\ \text{m}^2\text{K/GW}.$$

The coupling length is

$$l=\sqrt{\frac{65\times5}{5\times10^{17}\times70}}\ \text{m}=3.05\ \text{nm}.$$

A direct numerical solution of the two balances, for a metal $14\,l$ thick with both temperatures fixed at its far end, gives a total resistance that exceeds $14\,l/k$ by 0.5659 m²K/GW for these data. The formula gives the same four digits. With $k_e=10^4k_p$ the numerical excess is 0.6324 m²K/GW, against the limit of 0.6325.

### 3. A thin film

If the electrons are blocked at both faces, the argument at the first face also holds at the second, so $\theta'(0)=\theta'(d)=q/k_p$. Write the general solution about the middle of the film:

$$\theta=A\sinh\frac{x-d/2}{l}+B\cosh\frac{x-d/2}{l}.$$

The $A$ term has equal slopes at the two faces and the $B$ term has opposite ones, so $B=0$. The slope condition gives $A\cosh(d/2l)=ql/k_p$, and

$$\theta(0)=-\frac{ql}{k_p}\tanh\frac d{2l},\qquad\theta(d)=-\theta(0).$$

At the first face $T_p$ lies above the line $T_d$. At the second it lies below by the same amount. Each face therefore adds

$$R_{\text{face}}=R\tanh\frac{d}{2l}.$$

For $d=5$ nm this is 0.382 m²K/GW, less than in a thick metal because the exchange has no room to finish. When $d\ll l$, the hyperbolic tangent becomes $d/2l$, and the resistance of the whole film is

$$\frac dk+2R\,\frac d{2l}=\frac dk+\frac{k_ed}{k\,k_p}=\frac{d}{k_p}.$$

The electrons then drop out, and the film conducts like its lattice alone. With the present data this limit needs $d$ below the phonon mean free path of about 2 nm (part 5), where Fourier conduction is no longer reliable, so $d/k_p$ is only a rough guide there. The smaller resistance per face does not mean that the film conducts better per thickness.

### 4. Electrons that exchange heat with the oxide

Let the oxide at the contact have temperature $T_s$, and let $h_p$ and $h_e$ be its conductances to the lattice and to the electrons of the metal. If phonons carry the share $s$ of the flux,

$$T_s-T_p(0)=\frac{sq}{h_p},\qquad T_s-T_e(0)=\frac{(1-s)q}{h_e}.$$

The slopes at the contact are now $T_e'(0)=-(1-s)q/k_e$ and $T_p'(0)=-sq/k_p$. With $\theta'(0)=-\theta_0/l$,

$$\theta_0=lq\left(\frac{1-s}{k_e}-\frac s{k_p}\right)=qR'\left(\frac{k_p}{k}-s\right),\qquad R'=\frac{kl}{k_ek_p}=R\left(\frac k{k_e}\right)^2.$$

Subtracting the second contact equation from the first gives $\theta_0$ on the left, so

$$\frac s{h_p}-\frac{1-s}{h_e}=R'\left(\frac{k_p}{k}-s\right)
\quad\Rightarrow\quad
s=\frac{1/h_e+R'k_p/k}{1/h_e+1/h_p+R'}.$$

The total contact resistance follows from $T_p(0)-T_0=-(k_e/k)\theta_0$:

$$\frac{T_s-T_0}{q}=\frac s{h_p}+\frac{k_e}{k}R'\left(s-\frac{k_p}{k}\right).$$

As $h_e\to0$, $s\to1$, and the total becomes $1/h_p+R$, as it should.

Take $h_p=0.2$ GW/m²K. Without electron exchange the total is $5+0.566=5.566$ m²K/GW. If $h_e=0.02$ GW/m²K, then $R'=0.656$ m²K/GW and

$$s=\frac{50+0.047}{50+5+0.656}=0.899,$$

which gives a total of 5.00 m²K/GW. For this trial value of $h_e$ the reduction happens to be about as large as $R$ itself. A measured total therefore cannot yield $R$ unless both $h_p$ and $h_e$ are known well.

### 5. Reading the numbers

With $q=5$ GW/m² and the thick-metal result of part 2, the lattice at the contact is hotter than the electrons by

$$\frac{ql}{k_p}=\frac{5\times10^9\times3.05\times10^{-9}}5\ \text{K}=3.05\ \text{K}.$$

The extra drop $qR$ is 2.83 K. The phonon boundary resistance takes $5/0.2=25$ K, and 50 nm of oxide with conductivity 1.4 W/mK takes 179 K. In this stack the metal-side resistance matters little: it equals that of 0.79 nm of oxide. The same resistance equals that of 39.6 nm of metal, but it is only 11% of the phonon boundary resistance in series with it. Adding more contacts of the same kind does not raise that share. For these values of $G$ and $k_p$, $R$ becomes a major part of the contact resistance only if $h_p$ is several times larger than assumed here: its share of $1/h_p+R$ is 22% at $h_p=0.5$ GW/m²K and 36% at 1 GW/m²K. A much smaller product $Gk_p$ has the same effect: rough gold-like values $G=2.5\times10^{16}$ W/m³K, $k_p=2$ W/mK and $k_e=315$ W/mK give $R=4.4$ m²K/GW, nearly as large as $1/h_p$.

**Comparison with a real cell.** The parameters are rough values for a transition-metal electrode beside a silica-like oxide, not data for a particular metal. Resistive electrodes such as TiN need not be electron-dominated: a resistivity of 100 µΩ cm means $k_e\approx7$ W/mK at 300 K, and with a trial $k_p=8$ W/mK and the same $G$, $R$ is only 0.17 m²K/GW. The flux is high, as the steep temperature gradient in the oxide shows, and $h_e$ is a trial value. A hot cell breaks the assumption of constant coefficients. If $k_p$ falls as $1/T$ from 300 K to 600 K, with $G$ and $k_e$ held fixed, $R$ rises from 0.566 to 0.845 m²K/GW. The coupling is also uncertain: doubling $G$ alone lowers $R$ to 0.400 m²K/GW. If the material beside the electrode conducts electricity, as a switched-on memory layer does, electrons carry heat through the contact and the blocked-electron formula no longer applies.

**Fourier conduction.** For a lattice heat capacity $C_p=2.8\times10^6$ J/m³K and phonon speed $v=3000$ m/s, the phonon mean free path is $\Lambda=3k_p/(C_pv)=1.79$ nm, which is not small against $l$. A kinetic estimate uses phonons of one speed and one mean free path, with the electrons held at zero on the temperature scale. The directional phonon temperature $u(x,\mu)$, where $\mu$ is the direction cosine, obeys

$$\mu\Lambda\frac{\partial u}{\partial x}=-u+c\,\bar u,\qquad c=1-\frac{G\Lambda}{C_pv}=0.894.$$

Here $\bar u$ is the angular mean. The value of $c$ follows from averaging over angle: the loss per volume, $(1-c)(C_pv/\Lambda)\bar u$, must equal $G\bar u$.

Let a phonon bath at temperature $T_b$ feed the metal through a fully transmitting plane. Diffusion theory has $u=T_p+3\mu q/(C_pv)$, so the flux moving into the metal is

$$\frac{C_pv}{2}\int_0^1\mu u\,d\mu=\frac{C_pvT_p(0)}4+\frac q2.$$

The bath supplies $C_pvT_b/4$. Equating the two gives a contact term $[T_b-T_p(0)]/q=2/(C_pv)=0.238$ m²K/GW. The diffusion total is then $0.632+0.238=0.871$ m²K/GW before rounding of the terms, while the kinetic equation gives 0.893, which is 2.6% more, or 3.5% of the 0.632 itself. About 70% of this excess comes from the approximate contact term rather than from the coupling layer. In this one-speed model nonlocal phonon transport is a small correction, but it grows for slower phonons: at $v=1500$ m/s and the same $k_p$ the excess is 5% of the total and 9% of the 0.632. A spread of mean free paths raises it further. Keep $C_p$, $k_p$, $G$ and $v=3000$ m/s, but take a Debye spectrum with electron-phonon rates proportional to $\omega$ and phonon-phonon rates proportional to $\omega^2$: the kinetic total is then about 0.99, an excess of about 18% of the 0.632, and with a sine dispersion the excess is about 50%. For a real phonon spectrum the correction therefore need not be small.

That estimate does not cover the electrons. Their mean free path, for a heat capacity of $750\,T$ J/m³K with $T$ in kelvin and a Fermi speed of $3\times10^5$ m/s, is 2.89 nm at 300 K, close to $l$. In a transition metal the true value can be longer, because slow d electrons add to the heat capacity but carry little heat. Treating the electrons in the same one-speed kinetic way, reflected at the contact and with $k_e$ fixed, raises $R$ by under 1% for 2.89 nm and by 9% (diffuse reflection) to 13% (specular reflection) for 15 nm. Halving $k_e$ throughout the metal lowers $R$ to 0.510 m²K/GW, but this shows only the sensitivity to the bulk value of $k_e$. The input data matter more: a factor of two in $G$ either way moves $R$ between 0.400 and 0.800 m²K/GW, so even its first digit is uncertain for a real electrode.

**Smaller effects.** A current of 10 MA/cm² along an electrode of resistivity 11.3 µΩ cm produces, within the depth $l$, Joule heat equal to $7\times10^{-4}$ of $q$. This share grows with the resistivity and the square of the current: at 50 MA/cm² in an electrode of 100 µΩ cm it is about 14% and cannot be neglected. Thermoelectric coupling makes the electron conductivity at zero current differ from that at zero electric field by $S^2\sigma T$, where $S$ is the Seebeck coefficient and $\sigma$ the electrical conductivity. Since $k_e=L\sigma T$ by the Wiedemann-Franz law, with $L$ the Lorenz number, the relative difference is $S^2/L=10^{-3}$ for $S=5$ µV/K, rising to 1.6% for $|S|=20$ µV/K. The lattice relaxes towards electrons of fixed temperature in a time of at most $C_p/G=5.6$ ps, so the nonequilibrium layer follows a 10 ns heating pulse closely, even if the electrode as a whole is still warming.

The remaining intermediate values are in the numerical output.

## Computed results

```
coupling G: 5.0e+17 W/m3K
lattice conductivity: 5.0 W/mK
electron conductivity: 65.0 W/mK
limit 1/sqrt(G kp): 0.6325 m2K/GW
same limit in SI: 6.325e-10 m2K/W
limit as conductance: 1.581 GW/m2K
solver, ke = 10000 kp: 0.6324 m2K/GW
first-correction coefficient, solver: 1.490
conduction factor (ke/k)^1.5: 0.8948
R with finite ke: 0.5659 m2K/GW
R from solver: 0.5659 m2K/GW
coupling length l: 3.047 nm
coupling length from solver: 3.047 nm
share handed to electrons, solver: 0.9286
heat flux: 5.0 GW/m2
lattice-electron difference at contact: 3.05 K
extra temperature drop q R: 2.83 K
phonon contact conductance hp: 0.20 GW/m2K
phonon contact drop q/hp: 25.0 K
oxide conductivity: 1.4 W/mK
oxide thickness: 50.0 nm
oxide drop: 178.6 K
metal thickness equal to R: 39.6 nm
oxide thickness equal to R: 0.79 nm
thin film thickness: 5.0 nm
R per face of thin film: 0.382 m2K/GW
electron contact conductance he: 0.02 GW/m2K
contact total, phonons only: 5.566 m2K/GW
contact total, with he: 5.001 m2K/GW
hot temperature: 600 K
R at hot temperature, kp ~ 1/T: 0.845 m2K/GW
R if G is doubled: 0.400 m2K/GW
R if ke is halved: 0.510 m2K/GW
lattice heat capacity: 2.8e+06 J/m3K
phonon speed: 3000 m/s
phonon mean free path: 1.79 nm
scattering albedo c: 0.8937
decay length, diffusion, Te fixed: 3.162 nm
decay length, kinetic, Te fixed: 3.305 nm
kinetic contact term 2/(C v): 0.238 m2K/GW
diffusion total, Te fixed: 0.871 m2K/GW
kinetic total, Te fixed: 0.893 m2K/GW
kinetic/diffusion total: 1.0256
electron heat coefficient: 750 J/m3K2
Fermi speed: 3.0e+05 m/s
electron mean free path: 2.89 nm
resistivity at 300 K: 11.3 uohm cm
current density along electrode: 10.0 MA/cm2
Joule heat within l / heat flux: 6.9e-04
Seebeck coefficient: 5.0 uV/K
thermoelectric correction S^2/L: 1.0e-03
lattice relaxation time Cp/G: 5.60 ps
heating pulse: 10.0 ns
```
